\section{Response of a two-way Wilkinson combiner to amplifier faults}

\subsection*{Model and result}

Two equal GaAs MMIC amplifiers, each with an assumed output of 2~W, feed a two-way Wilkinson combiner in phase. How do the load power and the resistor power respond when one condition is changed?

Take the general $N$-way form at its centre frequency. Lossless quarter-wave lines of impedance $\sqrt{N}Z_0$ join the $N$ inputs to the output, which has a load $Z_0$. A resistor $Z_0$ joins each input to a common floating node; for $N=2$ this is a single bridge of $2Z_0$. The incident waves $a_i$ are normalised so that $|a_i|^2$ is average power. Split them into their mean $\bar a$ and the remainders $a_i-\bar a$, which sum to zero.

\begin{itemize}
\item Equal waves drive no current through the resistors. Each line sees $NZ_0$ at the output and transforms it to $Z_0$, so all their power reaches the load.
\item For waves that sum to zero, symmetry holds the output and the floating node at zero voltage. Each line then presents an open circuit and each input sees its resistor $Z_0$, which absorbs all the power.
\end{itemize}

Neither part is reflected, so no wave returns to any amplifier, and
\begin{equation}
P_{\mathrm{out}}=N|\bar a|^2,\qquad P_R=\sum_{i=1}^{N}|a_i-\bar a|^2 .
\label{eq:split}
\end{equation}
If $m$ amplifiers emit nothing and the others still emit $P_1=|a|^2$ each, then $\bar a=(N-m)a/N$. With $P_{\mathrm{full}}=NP_1$,
\begin{equation}
\frac{P_{\mathrm{out}}}{P_{\mathrm{full}}}=\left(\frac{N-m}{N}\right)^2,\qquad
P_R=\frac{m}{N}\,(N-m)P_1 .
\label{eq:fail}
\end{equation}
The resistors thus take the fraction $m/N$ of the surviving power.

\subsection*{Change 1: one amplifier dies}

\emph{Reasoning.} The mean amplitude halves, so the load power falls to a quarter. Half the survivor's power goes to the resistor.

\emph{Calculation.} The output drops from 4~W to 1~W, a fall of 6.02~dB, and $P_R=1$~W.

\subsection*{Change 2: the dead output goes from open to short}

\emph{Reasoning.} No wave reaches the dead amplifier, so its reflection coefficient $\Gamma$ has nothing to act on. The effect is zero.

\emph{Calculation.} With $b_2$ the wave leaving the combiner towards the dead amplifier, the returned wave is $\Gamma b_2=0$ for both $\Gamma=1$ and $\Gamma=-1$. The output stays at 1~W.

\subsection*{Change 3: four ways instead of two, one amplifier dead}

Hold $P_{\mathrm{full}}$ fixed, so that each amplifier is half as powerful.

\emph{Reasoning.} One failure now removes a quarter of the amplitude instead of half, so the output rises. With $x=m/N$, Eq.~(\ref{eq:fail}) gives $P_R/P_{\mathrm{full}}=x(1-x)$, which peaks at $x=1/2$, the two-way value. The resistor power therefore falls.

\emph{Calculation.} The output rises from 1~W to 2.25~W, and the total resistor power falls from 1~W to 0.750~W.

\subsection*{Change 4: both amplifiers work, but one slips in phase}

\emph{Reasoning.} A phase slip $\varphi$ shrinks the mean but leaves the incident power unchanged. The resistor gains whatever the load loses. At the output of Change~1 it must therefore be hotter than in Change~1, since two amplifiers now supply power.

\emph{Calculation.} Setting $a_2=a_1e^{\mathrm{j}\varphi}$ in Eq.~(\ref{eq:split}) gives
\begin{equation}
P_{\mathrm{out}}=P_{\mathrm{full}}\cos^2\frac{\varphi}{2},\qquad
P_R=P_{\mathrm{full}}\sin^2\frac{\varphi}{2}.
\end{equation}
A slip of 120$^\circ$ lowers the output to 1~W, the same as a dead amplifier, but the resistor now absorbs 3~W, three times as much as in Change~1.